# Ion current through a planar sheath limited by charge exchange

## The choice of current law

A plasma-doping or surface-treatment model must turn bias voltage, gas pressure and sheath thickness into an ion dose rate, or turn a known ion current into a sheath thickness. The choice of current law depends on the ratio $s/L$, where $s$ is the sheath thickness and $L$ the mean free path for charge exchange. For the oxygen example below, $s/L=9.7$. The collisionless Child law then gives $0.43\ \mathrm{mA/cm^2}$, the collisional law $0.25\ \mathrm{mA/cm^2}$, and a kinetic calculation that assumes neither limit $0.22\ \mathrm{mA/cm^2}$.

For $L\ll s$ the collisional law is, in Gaussian units,

$$
J_d=\frac{1}{6\pi}\left(\frac53\right)^{3/2}
\left(\frac{2eL}{\pi M}\right)^{1/2}\frac{V^{3/2}}{s^{5/2}} . \tag{1}
$$

Here $J$ is the ion current density, $e$ and $M$ are the ion charge and mass, and $V$ is the sheath voltage. For $L\gg s$ the Child law holds instead:

$$
J_C=\frac{1}{9\pi}\left(\frac{2e}{M}\right)^{1/2}\frac{V^{3/2}}{s^2}. \tag{2}
$$

## Model and sign conventions

The sheath is planar and steady and contains no electrons. The coordinate $x$ runs from the plasma edge, $x=0$, to the wall, $x=s$. The field $E$ is positive towards the wall, and $\psi(x)$ is the potential drop from the edge, so $E=d\psi/dx$, $\psi(0)=0$ and $\psi(s)=V$. Ions enter at rest where $E=0$.

The only collision is resonant charge exchange with a cold parent gas. A fast ion takes an electron from an atom or molecule at rest, which leaves a fast neutral and a new ion at rest. One ion replaces another at the same place, so the collision neither creates nor removes ion current. In steady state $J=enu$ is therefore independent of $x$, where $n$ is the ion density and $u$ the mean velocity. The mean free path $L$ does not depend on ion energy.

## Drift velocity at constant mean free path

Take first a uniform field. Ions are born at rest at a constant rate per unit volume. An ion of age $t$ has speed $v=eEt/M$ and has travelled $\xi=Mv^2/(2eE)$. The probability that it has not yet collided is $e^{-\xi/L}$. Because $v$ is proportional to age, equal intervals of $v$ are equal intervals of age, and the speed distribution is

$$
f(v)\propto \exp\left(-\frac{Mv^2}{2eEL}\right),\qquad v>0 .
$$

This is half of a Maxwellian with $w^2=eEL/M$. Its mean is

$$
u=\frac{\int_0^\infty v\,e^{-v^2/2w^2}dv}{\int_0^\infty e^{-v^2/2w^2}dv}
=\frac{w^2}{w\sqrt{\pi/2}}
=\left(\frac{2eEL}{\pi M}\right)^{1/2}. \tag{3}
$$

This average over the ions present in a volume is the one that enters $J=enu$, and it fixes the factor $\pi$ under the root. The velocity grows as $E^{1/2}$, so the mobility $u/E$ falls as the field rises.

The energy delivered to a wall is weighted by flux, with one more factor of $v$:

$$
\langle \varepsilon\rangle=\frac M2\,
\frac{\int_0^\infty v^3e^{-v^2/2w^2}dv}{\int_0^\infty v\,e^{-v^2/2w^2}dv}
=\frac M2\,\frac{2w^4}{w^2}=eEL . \tag{4}
$$

A Monte Carlo test with 20,000 ions, accelerated and stopped at random in a uniform field, gives a mean speed of $0.797\,w$, against $\sqrt{2/\pi}\,w=0.798\,w$ from (3). Its flux-weighted energy is $0.998\,eEL$.

## Integration of Poisson's equation

Now let the field vary slowly over one mean free path, so that (3) holds with the local $E(x)$. Poisson's equation in Gaussian units is

$$
\frac{dE}{dx}=4\pi en=\frac{4\pi J}{u}
=4\pi J\left(\frac{\pi M}{2eL}\right)^{1/2}E^{-1/2}.
$$

Define $K=4\pi J[\pi M/(2eL)]^{1/2}$. Multiplication by $E^{1/2}$ gives $E^{1/2}dE/dx=K$. Integration from $E(0)=0$ gives

$$
\frac23E^{3/2}=Kx,\qquad E=\left(\frac{3K}{2}\right)^{2/3}x^{2/3}.
$$

A second integration gives the voltage:

$$
V=\int_0^sE\,dx=\frac35\left(\frac{3K}{2}\right)^{2/3}s^{5/3}.
$$

Multiply by $5/3$, raise to the power $3/2$, and solve for $K$:

$$
K=\frac23\left(\frac{5V}{3}\right)^{3/2}s^{-5/2}.
$$

Since $J=(K/4\pi)[2eL/(\pi M)]^{1/2}$, and $\frac{1}{4\pi}\cdot\frac23=\frac1{6\pi}$, equation (1) follows. The wall field is $E(s)=5V/(3s)$, because $V=\frac35E(s)s$. With (4), the mean impact energy in this limit is

$$
\langle\varepsilon\rangle_{\rm wall}=\frac53\,eV\,\frac Ls . \tag{5}
$$

An ion thus reaches the wall with the energy gained over about one mean free path, a small part of $eV$.

As a test of the integration and of the unit conversion, Poisson's equation was integrated numerically in SI units for $\mathrm{O_2^+}$, with $J$ from (1). The base case was $V=500$ V, $L=0.05$ cm, $s=0.5$ cm; three further cases changed one quantity each, to 2000 V, 0.01 cm and 1.5 cm. The voltage was recovered with a relative error of at most $8\times10^{-7}$.

## Kinetic model for any ratio of thickness to path

The local velocity (3) cannot hold near $x=0$, where ions have not yet travelled a mean free path. A kinetic density removes this restriction. The flux of ions that entered at the edge and never collided is $(J/e)e^{-x/L}$. Charge exchange in $dx'$ creates new ions at the rate $(J/e)\,dx'/L$ per unit area, and a fraction $e^{-(x-x')/L}$ of them reaches $x$ without a collision. These fluxes add up to $J/e$, as they must. Dividing each by its own speed gives

$$
n(x)=\frac Je\left[\frac{e^{-x/L}}{v(0,x)}+
\int_0^x\frac{dx'}{L}\frac{e^{-(x-x')/L}}{v(x',x)}\right], \tag{6}
$$

with $v(x',x)=\{2e[\psi(x)-\psi(x')]/M\}^{1/2}$ from energy conservation.

Set $y=x/L$ and $\psi=\Phi h(y)$, and choose $\Phi$ so that all constants drop out of $\psi''=4\pi en$:

$$
\Phi^{3/2}=4\pi JL^2\left(\frac{M}{2e}\right)^{1/2}.
$$

What remains is a single equation for $h$, without parameters:

$$
h''(y)=\frac{e^{-y}}{\sqrt{h(y)}}+\int_0^y\frac{e^{-(y-y')}dy'}{\sqrt{h(y)-h(y')}},
\qquad h(0)=h'(0)=0 .
$$

Since $V=\Phi h(s/L)$,

$$
J=\frac1{4\pi}\left(\frac{2e}{M}\right)^{1/2}
\frac{V^{3/2}}{L^2\,[h(s/L)]^{3/2}} . \tag{7}
$$

Within this model the power $V^{3/2}$ therefore holds at every $s/L$, for fixed $s$ and $L$. Collisions change the dependence on $s$ and $L$.

**Thin sheath.** For $y\ll1$ collisions are rare and $h''=h^{-1/2}$. Multiplication by $h'$ and integration give $h'^2/2=2h^{1/2}$, so $h'=2h^{1/4}$. A further integration gives $\frac43h^{3/4}=2y$, hence $h^{3/2}=\frac94y^2$. Inserted in (7), this is the Child law (2).

**Thick sheath.** For $x\gg L$ let $\xi=x-x'$ and expand the potential difference:

$$
\psi(x)-\psi(x-\xi)=E\xi-\tfrac12E'\xi^2+\dots,\qquad
\frac1v=\left(\frac{M}{2eE\xi}\right)^{1/2}\left(1+\frac{E'\xi}{4E}+\dots\right).
$$

The averages of $\xi^{-1/2}$ and $\xi^{1/2}$ over $e^{-\xi/L}d\xi/L$ are $(\pi/L)^{1/2}$ and $\frac12(\pi L)^{1/2}$. The leading term reproduces (3), and the next multiplies the density by $1+E'L/(8E)$. With $E\propto x^{2/3}$, $E'/E=2/(3x)$, and the factor is $1+L/(12x)$. Direct quadrature at $x=200L$ gives the coefficient $0.0836$, against $1/12=0.0833$.

The correction to the current is larger than this small coefficient suggests, because the edge region also contributes. Integrating the corrected density gives

$$
\frac23E^{3/2}\simeq K\left[x+\frac L{12}\ln\frac xL+cL\right],
$$

where the constant $c$ comes from the region within a few $L$ of the edge and is not given by the expansion. Expanding $E$ to first order in the added terms and integrating to $s$ multiplies the voltage at fixed $J$ by

$$
1+\frac53\frac Ls\left[\frac1{12}\ln\frac sL+c-\frac18\right].
$$

At fixed $V$, since $V\propto J^{2/3}$ to leading order, the relative change of current is $-\frac32$ times the relative change of voltage:

$$
\frac{J}{J_d}\simeq1-\frac52\frac Ls\left[\frac1{12}\ln\frac sL+c'\right],
\qquad c'=c-\frac18 . \tag{8}
$$

The grid-converged solution gives $J/J_d=0.978$ at $s/L=100$, hence $c'\approx0.5$. The value read off in this way still drifts slowly, from $0.46$ at $s/L=30$ to $0.52$ at $s/L=900$, because (8) omits terms of higher order in $L/s$.

## A formula for intermediate sheaths

From (1) and (2),

$$
\left(\frac{J_C}{J_d}\right)^2=\frac{36\pi}{81}\left(\frac35\right)^3\frac sL
=\frac{12\pi}{125}\,\frac sL .
$$

The two laws are equal at $s/L=125/(12\pi)=3.3$. In the numerical output, the line labelled "s/L where the two laws cross" shows $0.302$. That label is wrong: the number is the inverse ratio, $L/s=12\pi/125$.

Neither law is accurate near the crossing. The kinetic current lies below both at all five tabulated ratios, so taking the smaller of the two still overestimates it. A smooth combination with the correct limits is

$$
\frac1{J^2}=\frac1{J_C^2}+\frac1{J_d^2},\qquad
J=\frac{J_C}{\sqrt{1+(12\pi/125)\,s/L}} . \tag{9}
$$

This form is an interpolation, not a derived law. The last column gives its error relative to the kinetic current $J$ of (7).

| $s/L$ | $J/J_C$ | $J/J_d$ | error of (9) |
|---:|---:|---:|---:|
| 1 | 0.871 | 0.478 | +0.7 % |
| 3 | 0.715 | 0.680 | +1.3 % |
| 10 | 0.491 | 0.853 | +1.6 % |
| 30 | 0.312 | 0.938 | +1.2 % |
| 100 | 0.178 | 0.978 | +0.6 % |

Halving the number of grid cells changes the kinetic currents in the table by at most 0.23 %, so the last digits of the ratios and errors shown are not certain. The last row gives the grid-converged values; the grid of 1000 cells gives 0.979 and +0.5 % there. The exponent of $s$ in the kinetic current, at fixed $V$ and $L$, is $-2.00$ between $s/L=0.01$ and $0.02$, and $-2.47$ between 50 and 100. The second value is still approaching $-5/2$, as (8) requires.

If $V$, $L$ and $J$ are given and $s$ is wanted, (9) can be solved by bisection. Its right-hand side falls steadily with $s$ and is smaller than both $J_C$ and $J_d$. The root therefore lies between zero and the smaller of the thicknesses obtained from (1) and (2).

## Worked example: oxygen ions

Take $\mathrm{O_2^+}$ in oxygen at 300 mTorr and 300 K, with $V=500$ V and $s=0.50$ cm held fixed. The charge-exchange cross section is set to the rough round value $\sigma=2\times10^{-15}\ \mathrm{cm^2}$. The gas density is $n_g=9.66\times10^{15}\ \mathrm{cm^{-3}}$, so

$$
L=\frac1{n_g\sigma}=0.0518\ \mathrm{cm},\qquad \frac sL=9.66 .
$$

In Gaussian units $V=500/299.8=1.668$ statV and $M=5.314\times10^{-23}$ g. The factors in (1) are

$$
\left(\frac{2eL}{\pi M}\right)^{1/2}=5.46\times10^5,\quad
V^{3/2}=2.154,\quad s^{5/2}=0.1768,
$$

each in its Gaussian unit, and the numerical prefactor is $0.1141$. Their combination is

$$
J_d=\frac{0.1141\times5.46\times10^5\times2.154}{0.1768}
=7.6\times10^5\ \mathrm{statA/cm^2}=0.253\ \mathrm{mA/cm^2}.
$$

The Child law gives $0.432\ \mathrm{mA/cm^2}$ and the kinetic model $0.215\ \mathrm{mA/cm^2}$. Equation (9) gives

$$
J=\left(0.432^{-2}+0.253^{-2}\right)^{-1/2}=0.218\ \mathrm{mA/cm^2}.
$$

The drift law corresponds to an ion flux of $1.6\times10^{15}\ \mathrm{cm^{-2}s^{-1}}$; the kinetic value is 15 % lower.

If the current were instead fixed at $0.253\ \mathrm{mA/cm^2}$, the Child law would give $s=0.65$ cm where the drift law gives $0.50$ cm.

The wall field from the drift law is $5\times500/(3\times0.50)=1667$ V/cm. The mean impact energy from (5) is $1667\times0.0518=86$ eV. The kinetic model gives 76 eV, or 15 % of $eV$. A calculation of surface damage or implantation depth that assigned 500 eV to every ion would miss this reduction. The remaining energy is not lost, however. If the fast neutrals reach the wall without further collisions, they carry it there, about ten per ion with a mean energy of 44 eV each. At this pressure many would collide first. For a neutral collision cross section of $10^{-15}\ \mathrm{cm^2}$, only about a fifth would arrive without a collision, and the others would share their energy with further molecules. Those that arrive start mostly near the wall, where the ions are faster, so they carry more than a fifth of the neutral energy. A damage estimate must include the energy carried by neutrals.

## Size of the neglected effects

The first three items below are changes in current relative to $J_d$ at fixed $V$ and $s$. The last two compare other quantities, as stated in each.

- **Finite $L/s$:** $-15$ %, from the kinetic model. Equation (9) includes most of this.
- **Field at the sheath edge:** ions enter a real sheath with a finite speed. If the drift speed at the edge is $(T_e/M)^{1/2}$, with $T_e=3$ eV in energy units, (3) gives $E_0=\pi T_e/(2eL)=91$ V/cm. Integrating from $E_0$ instead of zero changes the drift-law current by $-3$ %. This estimate covers only the edge field. In the kinetic model the entry speed also lowers the ion density near the edge, which raises the current and can outweigh the effect of the field. Relative to the kinetic current, the field alone gives $-2$ %, the entry speed alone $+9$ %, and both together $+6$ %; with the entry speed and twice the edge field the net change is close to zero. These edge values also ignore the negative ions present in oxygen discharges. The $-3$ % therefore does not fix even the sign of the net edge effect, and it should not be added to the kinetic correction.
- **Gas heating:** at fixed pressure $L\propto T$, so $J_d\propto T^{1/2}$. Heating from 300 to 400 K gives $(4/3)^{1/2}-1=+15$ %.
- **Ionization in the sheath:** let each ion release 0.05 electrons at the wall, and let these multiply across the sheath with a constant ionization cross section $\sigma_i=2\times10^{-16}\ \mathrm{cm^2}$. The added ionization relative to the ion current is $0.05\,(e^{n_g\sigma_is}-1)=0.05\,(e^{0.97}-1)=8$ %. This is a ratio of ion production to ion current, not the change in current at fixed $V$ and $s$. It is a rough size, not a bound, since electron emission by fast neutrals is left out.
- **Thermal motion of the gas:** $kT=0.026$ eV is negligible beside the impact energy of 76 eV.

The cross section is only a rough input. Charge-exchange cross sections also usually fall slowly with ion energy. A constant $L$ chosen for the energies near the wall is then somewhat too long near the edge, where the ions are slower; this effect is not included here. Since $J_d\propto\sigma^{-1/2}$, doubling $\sigma$ lowers the drift-law current by 29 %, and the current from (9) by 24 %. The thickness matters more: since $J_d\propto s^{-5/2}$, a value of $s$ larger by 10 % lowers the drift-law current by 21 %.

## Relation to real processes

The example is close to a biased oxygen plasma for surface treatment or resist stripping, where pressures of some hundred mTorr are ordinary. A 500 V sheath is high for gentle stripping, which aims at low ion energy. Plasma doping commonly uses lower pressure and higher voltage, so $s/L$ must be evaluated afresh and may fall between the two limits. Its bias is usually pulsed, however. Equation (9) applies there only if the sheath becomes steady during the pulse and resonant charge exchange is the main collision. The second condition is not met by $\mathrm{BF_2^+}$ in $\mathrm{BF_3}$, for example, where the ion and the gas molecule differ by more than an electron. Real gas is often warmer than 300 K; the 100 K rise above moves the drift-law current by 15 %, and the current from (9) by 11 %. Many reactors also drive the sheath at radio frequency, which breaks the steady-state assumption. The coefficient in (1) should not be carried over to that case without a time-dependent calculation, and the size of that change is not estimated here. Atomic or other ions that do not exchange charge resonantly with the gas, and elastic scattering, also lie outside the model.

## Computed results

```
TESTS
Monte Carlo mean speed / sqrt(eEL/M): 0.7971
formula mean speed / sqrt(eEL/M): 0.7979
Monte Carlo flux-mean energy / (eEL): 0.9983
largest relative voltage error, Poisson: 7.7e-07
density correction times x/L: 0.08356
same coefficient from expansion, 1/12: 0.08333
kinetic grid error in current, relative: 2.3e-03
thickness exponent, s/L 50 to 100: -2.472
thickness exponent, s/L 0.01 to 0.02: -2.002
s/L where the two laws cross: 0.302
s/L, J_kinetic/J_Child, J_kinetic/J_drift (dimensionless)
   1.0   0.8707   0.4782
   3.0   0.7154   0.6804
  10.0   0.4913   0.8532
  30.0   0.3119   0.9381
 100.0   0.1782   0.9786
EXAMPLE: O2+ IN OXYGEN, ROUGH INPUTS
gas pressure: 300 mTorr
gas temperature: 300 K
sheath voltage: 500 V
sheath thickness: 0.50 cm
ion mass: 5.3137e-23 g
charge-exchange cross section: 2.0e-15 cm^2
gas density: 9.656e+15 cm^-3
mean free path L: 0.0518 cm
s/L: 9.66
drift-law current: 0.2532 mA/cm^2
drift-law current: 7.5919e+05 statA/cm^2
Child-law current: 0.4322 mA/cm^2
kinetic-model current: 0.2151 mA/cm^2
drift-law ion flux: 1.581e+15 cm^-2 s^-1
Child thickness at drift-law current: 0.653 cm
drift-law wall field: 1667 V/cm
drift-law mean impact energy: 86.3 eV
kinetic-model mean impact energy: 76.4 eV
NEGLECTED EFFECTS, ROUGH SIZES
finite L/s, current change: -15.1 %
electron temperature: 3.0 eV
edge field for Bohm-speed drift: 91.0 V/cm
edge field, current change: -3.1 %
heated gas temperature: 400 K
gas heating, current change: 15.5 %
secondary electron yield: 0.05
ionization cross section: 2.0e-16 cm^2
sheath ionization / ion current: 8.1 %
gas thermal energy kT: 0.0259 eV
```
